# Neutral donors and the electron mobility of cold silicon: a program that tests the result

```python
"""
Result under test: neutral hydrogen-like donors of density N and effective
Bohr radius a limit the band mobility to mu = e/(20 hbar a N), from
Erginsoy's rate 1/tau = 20 hbar a N/m (cross-section 20 a/k).
k: carrier wave number, m: effective mass, tau: momentum relaxation time.
The factor 20 is tested by static-exchange electron-hydrogen scattering,
in scaled atomic units (length a, energy 2 Ry*). Static exchange omits
polarization of the donor cloud.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.special import spherical_jn, spherical_yn, gammaincc

e, hbar, kB, me = sc.e, sc.hbar, sc.k, sc.m_e
a_H = sc.physical_constants["Bohr radius"][0]


# ---------- scattering of an electron by a hydrogen-like donor ----------
def make_grid(n, r_max=25.0):
    t, wt = np.polynomial.legendre.leggauss(n)
    t, wt = (t + 1) / 2, wt / 2
    return r_max * t**2, 2 * r_max * t * wt


def static_potential(r):
    return -(1 + 1 / r) * np.exp(-2 * r)


def exchange_kernel(r, k, l, with_overlap):
    orbital = 2 * r * np.exp(-r)
    small, large = np.minimum.outer(r, r), np.maximum.outer(r, r)
    pair = np.outer(orbital, orbital)
    kernel = pair * (small / large)**l / large / (2 * l + 1)
    if l == 0 and with_overlap:
        kernel = kernel + (-0.5 - k**2 / 2) * pair
    return kernel


def solve_wave(k, l, spin_sign, grid):
    """spin_sign: +1 singlet, -1 triplet, 0 static potential only.
    For the triplet s wave the overlap term is left out: this selects the
    solution orthogonal to the donor orbital and leaves the phase unchanged.
    """
    r, w = grid
    regular = k * r * spherical_jn(l, k * r)
    irregular = -k * r * spherical_yn(l, k * r)
    idx = np.arange(len(r))
    lo, hi = np.minimum.outer(idx, idx), np.maximum.outer(idx, idx)
    green = -regular[lo] * irregular[hi] / k
    interaction = np.diag(2 * static_potential(r))
    if spin_sign != 0:
        kernel = exchange_kernel(r, k, l, spin_sign == 1)
        interaction = interaction + 2 * spin_sign * kernel * w[None, :]
    matrix = np.eye(len(r)) - (green * w[None, :]) @ interaction
    u = np.linalg.solve(matrix, regular)
    tangent = -np.sum(w * regular * (interaction @ u)) / k
    return np.arctan(tangent), u


grid = make_grid(280)
r, w = grid
orbital = 2 * r * np.exp(-r)

# Static phase against direct integration of the differential equation
k_test = 0.3
ode = solve_ivp(lambda x, y: [y[1], (2 * static_potential(x) - k_test**2) * y[0]],
                (1e-6, 25.0), [1e-6, 1.0], rtol=1e-9, atol=1e-12)
phase_ode = np.arctan2(k_test * ode.y[0, -1], ode.y[1, -1]) - k_test * 25.0
phase_static, _ = solve_wave(k_test, 0, 0, grid)
assert abs(np.sin(phase_ode - phase_static)) < 3e-3

# The triplet operator must annihilate the donor orbital
curvature = (1 - 2 / r) * orbital
full_kernel = exchange_kernel(r, k_test, 0, True)
residual = (-0.5 * curvature + (static_potential(r) - k_test**2 / 2) * orbital
            - full_kernel @ (w * orbital))
assert np.max(np.abs(residual)) < 5e-3

# Orthogonality of the triplet wave, and stability under grid refinement
_, u_triplet = solve_wave(k_test, 0, -1, grid)
assert abs(np.sum(w * orbital * u_triplet)) < 1e-2
coarse = make_grid(140)
for sign in (1, -1):
    for l in (0, 1):
        change = solve_wave(k_test, l, sign, grid)[0] - solve_wave(k_test, l, sign, coarse)[0]
        assert abs(np.sin(change)) < 5e-3


def cross_section(k, with_p=False, symmetric_weight=0.25):
    """Momentum-transfer cross-section in units of a squared."""
    total = 0.0
    for sign, weight in ((1, symmetric_weight), (-1, 1 - symmetric_weight)):
        d0 = solve_wave(k, 0, sign, grid)[0]
        d1 = solve_wave(k, 1, sign, grid)[0] if with_p else 0.0
        total += weight * (np.sin(d0 - d1)**2 + 2 * np.sin(d1)**2)
    return 4 * np.pi * total / k**2


ka_table = np.array([0.05, 0.2, 0.3, 0.4, 0.5])
factor_table = np.array([k * cross_section(k) for k in ka_table])
assert np.all(np.abs(factor_table[1:] / 20 - 1) < 0.25)  # polarization omitted
assert factor_table[0] < 15                              # fit fails at small k

# ---------- mobility from the velocity integral ----------
y = np.linspace(0.02, 6.4, 2001)      # speed / sqrt(2 kB T/m)


def mobility(rate, mass, temp):
    speed = y * np.sqrt(2 * kB * temp / mass)
    weight = y**2 * np.exp(-y**2)
    average = simpson(weight * speed**2 / rate(speed), x=y) / simpson(weight, x=y)
    return e * average / (3 * kB * temp)


N = 1e17 * 1e6
a = 2e-9
T = 30.0
eps_r = 11.7
mass = eps_r * a_H / a * me
eps = eps_r * sc.epsilon_0
rydberg = hbar**2 / (2 * mass * a**2)
mu_neutral = e / (20 * hbar * a * N)
tau = mass / (20 * hbar * a * N)


def erginsoy_rate_for(m):
    return lambda v: N * v * 20 * a / (m * v / hbar)


for m_try, T_try in ((mass, 30.0), (0.1 * me, 10.0)):
    assert abs(mobility(erginsoy_rate_for(m_try), m_try, T_try) / mu_neutral - 1) < 1e-4
assert abs(mu_neutral * 1e4 - 3800) < 10

# ---------- energy dependence, p wave, valleys, anisotropy ----------
ka_grid = np.linspace(0.005, 2.0, 45)
factor_s = CubicSpline(ka_grid, [k * cross_section(k) for k in ka_grid])
factor_sp = CubicSpline(ka_grid, [k * cross_section(k, True) for k in ka_grid])


def computed_rate(factor):
    return lambda v: N * hbar * a / mass * factor(mass * v * a / hbar)


mu_s = mobility(computed_rate(factor_s), mass, T)
mu_sp = mobility(computed_rate(factor_sp), mass, T)
assert abs(mu_s / mu_neutral - 1) < 0.25
k_th = np.sqrt(3 * mass * kB * T) / hbar
ka_th = k_th * a
valley_ratio = cross_section(ka_th, False, 11 / 24) / cross_section(ka_th)
above_threshold = gammaincc(2.5, 0.75 * rydberg / (kB * T))
m_long, m_trans = 0.92, 0.19
m_cond = 3 / (1 / m_long + 2 / m_trans)
anisotropy_ratio = mass / me / m_cond

# ---------- freeze-out, charged impurities and phonons ----------
depth = 45e-3 * e
N_A = 1e14 * 1e6


def band_density(temp):               # six valleys, two spins
    return 12 * (mass * kB * temp / (2 * np.pi * hbar**2))**1.5


def ionization_density(temp):         # ground-state spin degeneracy two
    return band_density(temp) / 2 * np.exp(-depth / (kB * temp))


n1 = ionization_density(T)
n = 2 * n1 * N / (N_A + np.sqrt(N_A**2 + 4 * n1 * N))
charged = n + 2 * N_A
ionized_donors = n + N_A
N_D = N + ionized_donors
n_screen = n + ionized_donors * (1 - ionized_donors / N_D)
q2 = e**2 * n_screen / (eps * kB * T)
deformation, density, sound = 9.0, 2330.0, 9000.0


def charged_rate(v):
    energy = mass * v**2 / 2
    b = 8 * mass * energy / (hbar**2 * q2)
    return (charged * e**4 * (np.log1p(b) - b / (1 + b))
            / (16 * np.pi * np.sqrt(2 * mass) * eps**2 * energy**1.5))


def phonon_rate(v):
    energy = mass * v**2 / 2
    return (np.sqrt(2) * mass**1.5 * (deformation * e)**2 * kB * T
            * np.sqrt(energy) / (np.pi * hbar**4 * density * sound**2))


neutral_rate = erginsoy_rate_for(mass)
mu_charged = mobility(charged_rate, mass, T)
mu_phonon = mobility(phonon_rate, mass, T)
mu_total = mobility(lambda v: neutral_rate(v) + charged_rate(v) + phonon_rate(v), mass, T)
mu_inverse_sum = 1 / (1 / mu_neutral + 1 / mu_charged + 1 / mu_phonon)
assert mu_total < mu_inverse_sum < mu_neutral

n1_hot = ionization_density(300.0)
n_hot = 2 * n1_hot * N / (n1_hot + np.sqrt(n1_hot**2 + 4 * n1_hot * N))
neutral_hot = 1 - n_hot / N
path = hbar * k_th / mass * tau

# ---------- output ----------
print(f"Neutral donor density N: {N/1e6:.1e} cm^-3")
print(f"Effective Bohr radius a: {a*1e9:.1f} nm")
print(f"Product 20 a N: {20*a*N:.3e} m^-2")
print(f"e/hbar: {e/hbar:.4e} 1/(V s)")
print(f"Neutral-donor mobility: {mu_neutral:.4f} m^2/Vs")
print(f"Neutral-donor mobility: {mu_neutral*1e4:.0f} cm^2/Vs")
print(f"Temperature: {T:.0f} K")
print(f"Relative permittivity (rough): {eps_r:.1f}")
print(f"Hydrogenic mass: {mass/me:.3f} m_e")
print(f"Scaled Rydberg: {rydberg/e*1e3:.1f} meV")
print(f"Relaxation time: {tau*1e12:.3f} ps")
print(f"ka at energy 1.5 kB T: {ka_th:.3f}")
print(f"Mean free path at that energy: {path*1e9:.1f} nm")
print(f"k times mean free path: {k_th*path:.1f}")
for ka, factor in zip(ka_table, factor_table):
    print(f"Static exchange, s wave, ka={ka:.2f}: k sigma/a = {factor:.2f}")
for ka in (0.2, 0.5):
    print(f"Temperature with thermal ka={ka:.1f}: {ka**2*rydberg/(1.5*kB):.1f} K")
print(f"Mobility, computed s wave: {mu_s*1e4:.0f} cm^2/Vs")
print(f"Mobility, computed s and p waves: {mu_sp*1e4:.0f} cm^2/Vs")
print(f"Transport weight above hydrogenic excitation: {above_threshold*100:.2f} %")
print(f"Valley estimate, rate ratio at thermal ka only: {valley_ratio:.3f}")
print(f"Longitudinal, transverse mass (rough): {m_long}, {m_trans} m_e")
print(f"Conductivity mass: {m_cond:.3f} m_e")
print(f"Anisotropy estimate, mobility ratio: {anisotropy_ratio:.3f}")
print(f"Donor depth (rough): {depth/e*1e3:.0f} meV")
print(f"Acceptor density (chosen): {N_A/1e6:.1e} cm^-3")
print(f"Free-electron density: {n/1e6:.2e} cm^-3")
print(f"Free electrons / band density: {n/band_density(T):.1e}")
print(f"Charged-centre density: {charged/1e6:.2e} cm^-3")
print(f"Deformation potential (rough): {deformation:.0f} eV")
print(f"Density (rough): {density:.0f} kg/m^3")
print(f"Sound speed (rough): {sound:.0f} m/s")
print(f"Charged-impurity mobility (Born approximation): {mu_charged*1e4:.2e} cm^2/Vs")
print(f"Acoustic-phonon mobility: {mu_phonon*1e4:.2e} cm^2/Vs")
print(f"Inverse-sum mobility: {mu_inverse_sum*1e4:.0f} cm^2/Vs")
print(f"Combined-rate mobility: {mu_total*1e4:.0f} cm^2/Vs")
print(f"Mean donor spacing N^(-1/3): {N**(-1/3)*1e9:.1f} nm")
print(f"a N^(1/3): {a*N**(1/3):.3f}")
print(f"Neutral fraction (ground level only), 1e17 total donors, 300 K: {neutral_hot*100:.1f} %")
print("OK")
```

Running it gives:

```
Neutral donor density N: 1.0e+17 cm^-3
Effective Bohr radius a: 2.0 nm
Product 20 a N: 4.000e+15 m^-2
e/hbar: 1.5193e+15 1/(V s)
Neutral-donor mobility: 0.3798 m^2/Vs
Neutral-donor mobility: 3798 cm^2/Vs
Temperature: 30 K
Relative permittivity (rough): 11.7
Hydrogenic mass: 0.310 m_e
Scaled Rydberg: 30.8 meV
Relaxation time: 0.669 ps
ka at energy 1.5 kB T: 0.355
Mean free path at that energy: 44.4 nm
k times mean free path: 7.9
Static exchange, s wave, ka=0.05: k sigma/a = 11.92
Static exchange, s wave, ka=0.20: k sigma/a = 23.72
Static exchange, s wave, ka=0.30: k sigma/a = 22.86
Static exchange, s wave, ka=0.40: k sigma/a = 21.11
Static exchange, s wave, ka=0.50: k sigma/a = 19.15
Temperature with thermal ka=0.2: 9.5 K
Temperature with thermal ka=0.5: 59.5 K
Mobility, computed s wave: 3829 cm^2/Vs
Mobility, computed s and p waves: 3329 cm^2/Vs
Transport weight above hydrogenic excitation: 0.31 %
Valley estimate, rate ratio at thermal ka only: 1.149
Longitudinal, transverse mass (rough): 0.92, 0.19 m_e
Conductivity mass: 0.258 m_e
Anisotropy estimate, mobility ratio: 1.198
Donor depth (rough): 45 meV
Acceptor density (chosen): 1.0e+14 cm^-3
Free-electron density: 1.03e+13 cm^-3
Free electrons / band density: 1.3e-05
Charged-centre density: 2.10e+14 cm^-3
Deformation potential (rough): 9 eV
Density (rough): 2330 kg/m^3
Sound speed (rough): 9000 m/s
Charged-impurity mobility (Born approximation): 8.69e+04 cm^2/Vs
Acoustic-phonon mobility: 8.44e+04 cm^2/Vs
Inverse-sum mobility: 3489 cm^2/Vs
Combined-rate mobility: 3316 cm^2/Vs
Mean donor spacing N^(-1/3): 21.5 nm
a N^(1/3): 0.093
Neutral fraction (ground level only), 1e17 total donors, 300 K: 4.0 %
OK
```
